# Surface recombination velocity through one level at an etched germanium surface

## Question and conventions

I want the surface recombination velocity $S$ of a germanium surface whose band bending is changed by the gas above it. The recombination is to run through a single surface level, and I want $S$ as a function of the surface potential.

The semiconductor fills $x>0$ and its surface lies at $x=0$. The space-charge layer reaches from $x=0$ to $x=d$, and the material beyond $d$ is neutral. I write $E_i(x)$ for the intrinsic level, which follows the electrostatic potential, and $n_i$ for the intrinsic density. In the dark the Fermi level $E_F$ is the same at all $x$, and I use the reduced potentials

$$u_b=\frac{E_F-E_i(d)}{kT},\qquad u_s=\frac{E_F-E_i(0)}{kT}.$$

A positive $u$ means more electrons than holes. Downward bending toward the surface therefore makes $u_s$ larger than $u_b$.

The surface level has $N_t$ states per area at energy $E_t$, and I abbreviate

$$\varepsilon_t=\frac{E_t-E_i(0)}{kT}.$$

Its capture coefficients for electrons and holes are $c_n$ and $c_p$, in volume per time. $U$ is the net number of electron-hole pairs that recombine at the surface per area and time. With $\delta$ the excess density at the inner edge $x=d$, the velocity is defined by

$$S=\lim_{\delta\to0}\frac{U}{\delta}.$$

The reference plane is thus the edge of the neutral region, and the band bending is contained in $S$.

## Premises

1. The carriers are nondegenerate, so that Boltzmann factors give their densities.
2. The level exchanges carriers with the two bands and with nothing else. Its states act independently, and the measurement is made in steady state.
3. Emission coefficients keep their equilibrium values under excitation.
4. Each quasi-Fermi level, $F_n$ for electrons and $F_p$ for holes, is flat between $x=d$ and $x=0$.
5. Generation and recombination inside the layer $0<x<d$ are left out.
6. The neutral region has equal excess densities of electrons and holes, both $\delta$ at $x=d$.
7. The gas changes the charge in outer states and hence $u_s$. It leaves $N_t$, $c_n$, $c_p$ and $\varepsilon_t$ as they are, and the outer charge does not exchange carriers during one reading of $S$.

Premise 5 makes the electron flux the same at every plane between $d$ and the surface. In steady state this flux ends in the surface level, so the flux entering the layer at $d$ equals $U$. The hole flux equals $U$ for the same reason.

## Step 1: emission from detailed balance

Let $f$ be the fraction of surface states that hold an electron, and let $n_s$ and $p_s$ be the carrier densities at $x=0$. Per area and time, the level captures $N_tc_nn_s(1-f)$ electrons from the conduction band and emits $N_te_nf$ electrons back to it.

In the dark these two rates are equal by detailed balance. The dark occupancy and electron density are

$$f_0=\frac{1}{1+e^{\varepsilon_t-u_s}},\qquad n_{s0}=n_ie^{u_s}.$$

A degeneracy factor of the level, if there is one, is absorbed in $E_t$, which is then the position of $E_F$ at which half the states are filled. Equating capture and emission gives

$$e_n=c_nn_{s0}\frac{1-f_0}{f_0}=c_nn_ie^{u_s}e^{\varepsilon_t-u_s}=c_nn_1,\qquad n_1=n_ie^{\varepsilon_t}.$$

The surface potential has dropped out, so $e_n$ is a property of the level alone at the given temperature.

For holes, capture requires a filled state and emission an empty one. The rates are $N_tc_pp_sf$ and $N_te_p(1-f)$. With $p_{s0}=n_ie^{-u_s}$ the same balance gives

$$e_p=c_pp_{s0}\frac{f_0}{1-f_0}=c_pp_1,\qquad p_1=n_ie^{-\varepsilon_t}.$$

The product $n_1p_1=n_i^2$ will be needed below. By premise 3 I keep both emission coefficients when the sample is excited.

## Step 2: steady-state occupancy and rate

In steady state the charge in the level is constant. Net electron capture then equals net hole capture, and both equal $U$:

$$U=N_tc_n\left[n_s(1-f)-n_1f\right]=N_tc_p\left[p_sf-p_1(1-f)\right].$$

This equation is linear in $f$. Collecting the terms with $f$ on one side, I find

$$f=\frac{c_nn_s+c_pp_1}{D},\qquad D=c_n(n_s+n_1)+c_p(p_s+p_1).$$

The empty fraction is

$$1-f=\frac{c_nn_1+c_pp_s}{D}.$$

I put both fractions into the electron expression. The bracket becomes

$$n_s(1-f)-n_1f=\frac{n_s(c_nn_1+c_pp_s)-n_1(c_nn_s+c_pp_1)}{D}.$$

The two terms with $c_nn_sn_1$ cancel, and with $n_1p_1=n_i^2$ the rate is

$$U=\frac{N_tc_nc_p\left(n_sp_s-n_i^2\right)}{c_n(n_s+n_1)+c_p(p_s+p_1)}.$$

This is the Shockley-Read-Hall rate for a surface level. It vanishes in the dark, where $n_sp_s=n_i^2$.

## Step 3: carrying the excess through the layer

I now express the surface densities by those at the inner edge. For nondegenerate carriers

$$n=n_ie^{(F_n-E_i)/kT},\qquad p=n_ie^{(E_i-F_p)/kT},$$

and their product is

$$np=n_i^2e^{(F_n-F_p)/kT}.$$

The local potential has cancelled. Since $F_n$ and $F_p$ are flat, $np$ has the same value at $x=0$ and at $x=d$.

The dark densities in the neutral region are $n_b=n_ie^{u_b}$ and $p_b=n_ie^{-u_b}$. With the equal excess of premise 6,

$$n_sp_s=(n_b+\delta)(p_b+\delta).$$

Because $n_bp_b=n_i^2$, the driving term is

$$n_sp_s-n_i^2=\delta\,(n_b+p_b+\delta).$$

No assumption about a fixed band bending has entered. The excitation may shift the surface potential, and this product is unaffected.

The separate densities do depend on the bending. If $y$ is the drop $[E_i(d)-E_i(0)]/kT$ under excitation, flat quasi-Fermi levels give

$$n_s=(n_b+\delta)e^{y},\qquad p_s=(p_b+\delta)e^{-y}.$$

In the dark $y=u_s-u_b$, and these expressions return $n_ie^{u_s}$ and $n_ie^{-u_s}$.

## Step 4: the low-injection limit

I divide $U$ by $\delta$:

$$\frac{U}{\delta}=\frac{N_tc_nc_p\,(n_b+p_b+\delta)}{D}.$$

I take $y$ to be a continuous function of $\delta$. Then $D$ tends to its dark value $D_0$ as $\delta\to0$, and any photovoltage leaves the limit unchanged. The result is

$$S=\frac{N_tc_nc_p\,(n_b+p_b)}{n_i\left[c_n\left(e^{u_s}+e^{\varepsilon_t}\right)+c_p\left(e^{-u_s}+e^{-\varepsilon_t}\right)\right]}.$$

I also want to know how small $\delta$ has to be. For this estimate I hold $y$ at its dark value. The electron density at the surface then grows by the factor $1+\delta/n_b$ and the hole density by $1+\delta/p_b$, while $n_1$ and $p_1$ stay fixed. With $m$ the smaller of $n_b$ and $p_b$, this means

$$1\le\frac{D}{D_0}\le1+\frac{\delta}{m}.$$

The ratio $U/(\delta S)$ is $[1+\delta/(n_b+p_b)]$ divided by $D/D_0$. It therefore obeys

$$\frac{1}{1+\delta/m}\le\frac{U}{\delta S}\le1+\frac{\delta}{n_b+p_b}.$$

At fixed bending it is thus sufficient that the excess be small against the minority density of the neutral region.

## Step 5: the symmetric form

The four exponentials can be paired. I define

$$u_0=\frac12\ln\frac{c_p}{c_n},$$

so that

$$c_n=\sqrt{c_nc_p}\,e^{-u_0},\qquad c_p=\sqrt{c_nc_p}\,e^{u_0}.$$

The two terms with $u_s$ combine to

$$c_ne^{u_s}+c_pe^{-u_s}=\sqrt{c_nc_p}\left[e^{u_s-u_0}+e^{-(u_s-u_0)}\right]=2\sqrt{c_nc_p}\cosh(u_s-u_0).$$

The same algebra with $\varepsilon_t$ in place of $u_s$ gives $2\sqrt{c_nc_p}\cosh(\varepsilon_t-u_0)$. One factor $\sqrt{c_nc_p}$ cancels against the numerator, and I arrive at the Stevenson-Keyes result:

$$\boxed{S=\frac{N_t\sqrt{c_nc_p}\,(n_b+p_b)}{2n_i\left[\cosh(\varepsilon_t-u_0)+\cosh(u_s-u_0)\right]}}$$

The bulk densities enter through $(n_b+p_b)/(2n_i)=\cosh u_b$. With the velocity scale $V=N_t\sqrt{c_nc_p}$, the same result reads

$$S=\frac{V\cosh u_b}{\cosh(\varepsilon_t-u_0)+\cosh(u_s-u_0)}.$$

Hence I need no separate value of $n_i$ once the bulk Fermi level is given relative to $E_i$.

## Step 6: shape of the curve

For the shape I set $X=u_s-u_0$ and $a=|\varepsilon_t-u_0|$. The denominator is $\cosh a+\cosh X$, which is even in $X$ and grows with $|X|$. So $S$ is a symmetric bell in $u_s$, centred at $u_0$, with the maximum

$$S_{\max}=\frac{V\cosh u_b}{1+\cosh a}.$$

At the centre $c_ne^{u_0}=c_pe^{-u_0}$, which means $c_nn_{s0}=c_pp_{s0}$. The maximum thus lies where an empty state captures an electron at the same rate as a filled state captures a hole.

**Half width.** Let $w$ be the distance from the centre at which $S=S_{\max}/2$. The denominator has doubled there:

$$\cosh a+\cosh w=2(1+\cosh a),$$

and therefore

$$w=\operatorname{arccosh}(2+\cosh a).$$

To compare $w$ with $a$, I write the difference of the hyperbolic cosines as an integral. For $a>0$

$$2=\cosh w-\cosh a=\int_a^w\sinh t\,dt>(w-a)\sinh a,$$

because $\sinh t$ increases. This gives

$$a<w<a+\frac{2}{\sinh a}.$$

The half width approaches $a$ as $a$ grows. For $a=0$ it is $\operatorname{arccosh}3$ instead. Since $w$ increases with $a$, this is also the smallest half width that a single level can produce under the premises.

**Flanks.** The logarithmic slope is

$$\frac{d\ln S}{du_s}=-\frac{\sinh X}{\cosh a+\cosh X}.$$

Its magnitude is below 1 and tends to 1 for large $|X|$. Far out on either flank, $S$ falls by a factor $e$ for each $kT$ by which the surface Fermi position moves.

**Where the flanks begin.** Suppose $\varepsilon_t>u_0$. At $X=a$ I have $u_s=\varepsilon_t$, so that the Fermi level crosses the surface level and $n_{s0}=n_1$. At $X=-a$ I have $u_s=2u_0-\varepsilon_t$, and there $c_pp_{s0}=c_nn_1$. Between these points $c_nn_1$, the emission of electrons back to the conduction band, is the largest of the four terms in $D_0$. Beyond them the largest term is capture from the surface carriers that have become abundant. For $\varepsilon_t<u_0$ the roles of electrons and holes are exchanged.

## Step 7: what a measured curve determines

Suppose $S(u_s)$ has been measured through its maximum at known $u_b$ and $T$.

- The centre gives the ratio of capture coefficients, $c_p/c_n=e^{2u_0}$.
- The half width gives $\cosh a=\cosh w-2$, and hence $a$.
- The height then gives the velocity scale, because $1+\cosh a=\cosh w-1$:

$$N_t\sqrt{c_nc_p}=\frac{S_{\max}(\cosh w-1)}{\cosh u_b}.$$

Two ambiguities remain. The curve depends on $\varepsilon_t$ through $a$, so the levels $\varepsilon_t=u_0+a$ and $\varepsilon_t=u_0-a$ give the same $S(u_s)$. Also, $N_t$ appears in the product $N_t\sqrt{c_nc_p}$, so this curve does not separate the number of states from the size of their capture coefficients.

## Numerical illustration: a gas cycle on etched germanium

I take a model of an etched germanium surface at 300 K. The gas cycle moves the surface Fermi position $E_F-E_i(0)$ steadily from −0.15 eV to 0.15 eV and back. These end points, and the readings between them, are set for the exercise.

The parameters of the surface level are assumed:

- density $N_t$ = 10¹¹ cm⁻²
- electron capture coefficient $c_n$ = 10⁻⁹ cm³/s
- hole capture coefficient $c_p$ = 10⁻⁸ cm³/s
- position $E_t-E_i(0)$ = 0.12 eV

The bulk is assumed to be n-type with $E_F-E_i(d)$ = 0.05 eV.

**Check of nondegeneracy.** The compiled band gap of germanium is 0.66 eV at 300 K (Wing 2021). I assume that $E_i$ lies at midgap. At the ends of the cycle the Fermi level is then 6.96 $kT$ away from the nearer band edge. For a state at distance $zkT$ from the Fermi level, the Fermi factor is $e^{-z}/(1+e^{-z})$. Replacing it by $e^{-z}$ makes a relative error, measured against the Fermi factor, of $e^{-z}$, which is at most 9.5 × 10⁻⁴ for the band states here.

**Reduced quantities.** With $kT$ = 25.9 meV I obtain:

| Quantity | Value |
|---|---|
| $u_b$ | 1.93 |
| $\varepsilon_t$ | 4.64 |
| $u_0$ | 1.15 |
| $a$ | 3.49 |
| $V$ | 316 cm/s |
| $w$ | 3.61 |

The maximum is $S_{\max}$ = 64.1 cm/s. It occurs at a surface Fermi position of 0.0298 eV. The half-height points lie at −0.0635 eV and 0.123 eV, both inside the cycle.

**Readings along the cycle.** The boxed formula gives:

| $E_F-E_i(0)$ (eV) | $S$ (cm/s) |
|---|---|
| −0.15 | 2.07 |
| −0.075 | 24.7 |
| 0 | 61.5 |
| 0.075 | 57.6 |
| 0.15 | 16.2 |

The centre of the bell lies between the end points, so $S$ passes through its maximum once on the way up and once on the way back. At the lower end $S$ is smaller than the maximum by a factor 31.0, and at the upper end by a factor 3.95. The two factors differ because $c_p>c_n$ shifts the centre to positive $u_s$, while the cycle is symmetric about zero.

**Check of low injection.** I set $\delta$ to 0.01 of the minority density $p_b$ and keep the band bending at its dark value. At the middle reading I solve the steady-state equation of step 2 numerically for $f$ and form $U/\delta$. This gives 61.46 cm/s, against 61.50 cm/s from the boxed formula, and the ratio respects the bounds of step 4.

**The second candidate.** A level at $E_t-E_i(0)$ = −0.0605 eV with the same $N_t$, $c_n$ and $c_p$ would give the same readings throughout the cycle. In this model the cycle thus fixes $a$ and leaves two possible energies for the surface level.